**Conical state of an isotropic cubic helimagnet**

For exchange stiffness $A$, chiral constant $D$, saturation magnetization $M_s$ and internal field $B=\mu_0H$, the cone has $M_z=M_sB/B_D$ with $B_D=D^2/(2AM_s)$, and pitch $4\pi A/D$ at every field below $B_D$. The program derives the cone energy symbolically from the vector definition and asserts that direct minimization gives the same wave number and angle. It also relaxes one-dimensional textures with free period and spin directions; at 100, 200 and 300 mT they return the linear magnetization and a pitch of 67.02 nm, and at 400 mT the state is uniform. Further assertions cover the lower bound on the exchange and chiral energy, and a relaxed skyrmion lattice that lies above the cone at $B/B_D=0.5$. As a contrast, a field perpendicular to the wave vector with $B/B_D=0.4$ lengthens the pitch by 10.6 %, in agreement with the elliptic-integral formula. The program also checks the demagnetization law and sizes cubic anisotropy, atomic discreteness and thermal spin waves for the example's parameters.

## Numerical verification

```python
"""Conical state of an isotropic cubic helimagnet.
Energy density: w = A |grad m|^2 + D m.curl m - Ms B.m, with |m| = 1, B = mu0 H.
Result under test: for B along z and B < B_D = D^2/(2 A Ms), the minimum is a cone
with m_z = B/B_D and wave number Q = D/(2A) at every field; above B_D, m_z = 1.
A: exchange stiffness, D: chiral (Dzyaloshinskii-Moriya) constant,
Ms: saturation magnetization, B: internal field, K0 = D^2/(4A): energy scale.
Reduced units: length 1/Q, energy density K0, field h = B/B_D. Then
w = |grad m|^2 + 2 m.curl m - 2 h.m  (+ k4 * sum m_i^4 for cubic anisotropy).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import ellipe, ellipk, zeta

rng = np.random.default_rng(7)

# ---------- inputs of the example (SI) ----------
A, D, Ms = 8e-12, 1.5e-3, 4e5
K_cubic, spacing, temperature = 1e3, 0.5e-9, 100.0
Q = D / (2 * A)
pitch = 2 * np.pi / Q
K0 = D**2 / (4 * A)
B_D = 2 * K0 / Ms
mu0_Ms = const.mu_0 * Ms

# ---------- cone energy from the vector definition ----------
z, q, theta, a_s, d_s, b_s = sp.symbols("z q theta A D b", real=True)
cone = sp.Matrix([sp.sin(theta) * sp.cos(q * z),
                  sp.sin(theta) * sp.sin(q * z), sp.cos(theta)])
slope = cone.diff(z)
curl = sp.Matrix([-slope[1], slope[0], 0])
w_definition = a_s * slope.dot(slope) + d_s * cone.dot(curl) - b_s * cone[2]
w_derived = (a_s * q**2 - d_s * q) * sp.sin(theta)**2 - b_s * sp.cos(theta)
assert sp.simplify(w_definition - w_derived) == 0

# direct minimization in SI units, starting away from the answer
w_number = sp.lambdify((q, theta, z, a_s, d_s, b_s), w_definition, "numpy")
for B in (0.1, 0.3):
    found = minimize(lambda p: w_number(p[0] * 1e8, p[1], 0.3 / Q, A, D, Ms * B) / K0,
                     [0.6, 1.0], method="Nelder-Mead",
                     options={"xatol": 1e-9, "fatol": 1e-14, "maxiter": 2000})
    assert abs(found.x[0] * 1e8 / Q - 1) < 1e-5
    assert abs(np.cos(found.x[1]) - B / B_D) < 1e-5


# ---------- free textures: no cone is assumed ----------
def energy_and_gradient(x, waves, field, k4):
    """x[0] scales all wave vectors (free period); the rest are spin vectors."""
    scale = x[0]
    v = x[1:].reshape(waves.shape)
    length = np.linalg.norm(v, axis=2, keepdims=True)
    m = v / length
    points = m.shape[0] * m.shape[1]
    f = np.fft.fft2(m, axes=(0, 1))
    k2 = np.sum(waves**2, axis=2, keepdims=True)
    minus_laplacian = np.fft.ifft2(k2 * f, axes=(0, 1)).real
    curl_m = np.fft.ifft2(1j * np.cross(waves, f), axes=(0, 1)).real
    exchange = np.sum(m * minus_laplacian) / points
    chiral = np.sum(m * curl_m) / points
    energy = (scale**2 * exchange + 2 * scale * chiral
              - 2 * np.sum(m * field) / points + k4 * np.sum(m**4) / points)
    g = (2 * scale**2 * minus_laplacian + 4 * scale * curl_m
         - 2 * field + 4 * k4 * m**3) / points
    g = (g - m * np.sum(g * m, axis=2, keepdims=True)) / length
    return energy, np.concatenate([[2 * scale * exchange + 2 * chiral], g.ravel()])


def relax(waves, start, start_scale, field, k4=0.0):
    x0 = np.concatenate([[start_scale], start.ravel()])
    res = minimize(energy_and_gradient, x0, args=(waves, np.array(field), k4),
                   jac=True, method="L-BFGS-B",
                   options={"maxiter": 5000, "maxfun": 8000, "maxcor": 20,
                            "ftol": 1e-16, "gtol": 1e-9})
    v = res.x[1:].reshape(waves.shape)
    return res.fun, res.x[0], v / np.linalg.norm(v, axis=2, keepdims=True)


def relax_line(field, k4=0.0, start_scale=0.8, noise=0.1, n=31):
    """Texture varying along z only; returns energy, mean m, wave number / Q."""
    index = np.fft.fftfreq(n, 1 / n)
    waves = np.zeros((n, 1, 3))
    waves[:, 0, 2] = index
    u = 2 * np.pi * np.arange(n) / n
    start = np.stack([np.cos(u), np.sin(u), 0.2 + 0 * u], axis=1)[:, None, :]
    start = start + noise * rng.normal(size=start.shape)
    energy, scale, m = relax(waves, start, start_scale, field, k4)
    spectrum = np.abs(np.fft.fft(m[:, 0, 0] + 1j * m[:, 0, 1]))
    spectrum[0] = 0
    return energy, m.mean(axis=(0, 1)), scale * index[np.argmax(spectrum)]


fields = [0.1, 0.2, 0.3, 0.4]
relaxed = []
for B in fields:
    h = B / B_D
    energy, mean_m, wave = relax_line([0, 0, h])
    relaxed.append((mean_m[2], wave))
    if h < 1:
        assert abs(mean_m[2] - h) < 2e-4
        assert abs(wave - 1) < 2e-4
        assert abs(energy + 1 + h**2) < 1e-6
    else:
        assert mean_m[2] > 0.9999 and abs(energy + 2 * h) < 1e-6

# ---------- lower bound for every wave vector ----------
for _ in range(200):
    k = rng.normal(size=3) * rng.uniform(0.1, 2)
    cross = np.array([[0, -k[2], k[1]], [k[2], 0, -k[0]], [-k[1], k[0], 0]])
    lowest = np.linalg.eigvalsh(k @ k * np.eye(3) + 2j * cross)[0]
    size = np.linalg.norm(k)
    assert abs(lowest - (size**2 - 2 * size)) < 1e-10 and lowest >= -1 - 1e-10


# ---------- rival texture: relaxed skyrmion lattice ----------
def skyrmion_lattice(h, n):
    index = np.fft.fftfreq(n, 1 / n)
    b1, b2 = np.array([1, 0, 0.0]), np.array([0.5, np.sqrt(3) / 2, 0])
    waves = index[:, None, None] * b1 + index[None, :, None] * b2
    u = 2 * np.pi * np.arange(n) / n
    u1, u2 = np.meshgrid(u, u, indexing="ij")
    up = np.array([0, 0, 1.0])
    start = np.zeros((n, n, 3)) + 0.5 * up
    for direction, phase in ((b1, u1), (b2 - b1, u2 - u1), (-b2, -u2)):
        start -= (np.cos(phase)[..., None] * up
                  + np.sin(phase)[..., None] * np.cross(direction, up))
    start += 1e-3 * rng.normal(size=start.shape)
    energy, _, m = relax(waves, start, 1.0, [0, 0, h])
    return energy, m[..., 2].min()


h_rival = 0.5
sky_coarse, _ = skyrmion_lattice(h_rival, 17)
sky_energy, sky_core = skyrmion_lattice(h_rival, 23)
cone_rival = -1 - h_rival**2
assert sky_core < -0.9
assert sky_energy > cone_rival
assert abs(sky_energy - sky_coarse) < 0.5 * (sky_energy - cone_rival)

# ---------- contrast: field perpendicular to the wave vector ----------
h_perp = 0.4
_, _, wave_perp = relax_line([h_perp, 0, 0])
modulus = brentq(lambda k: k / ellipe(k**2) - np.sqrt(h_perp) * 4 / np.pi, 1e-6, 1 - 1e-9)
stretch_theory = 4 * ellipk(modulus**2) * ellipe(modulus**2) / np.pi**2
assert abs(1 / wave_perp - stretch_theory) < 1e-3
assert stretch_theory > 1.05

# ---------- demagnetization: minimize total energy at fixed applied field ----------
B_applied = 0.3
for N in (1 / 3, 1.0):
    total = lambda c: (-K0 * (1 - c**2) - Ms * B_applied * c
                       + 0.5 * N * mu0_Ms * Ms * c**2) / K0
    c_min = minimize_scalar(total, bounds=(0, 1), method="bounded",
                            options={"xatol": 1e-10}).x
    internal = B_applied - N * mu0_Ms * c_min
    assert abs(c_min - internal / B_D) < 1e-6
    assert abs(c_min - B_applied / (B_D + N * mu0_Ms)) < 1e-6

# ---------- neglected: cubic anisotropy, field along [001] ----------
k4 = K_cubic / K0


def plane_average(e1, e2):
    t = 2 * np.pi * np.arange(64) / 64
    m = np.outer(np.cos(t), e1) + np.outer(np.sin(t), e2)
    return np.mean(np.sum(m**4, axis=1))


avg001 = plane_average([1, 0, 0], [0, 1, 0])
avg111 = plane_average(np.array([1, -1, 0]) / np.sqrt(2), np.array([1, 1, -2]) / np.sqrt(6))
assert abs(avg001 - 0.75) < 1e-12 and abs(avg111 - 0.5) < 1e-12


def anisotropic_cone(h):
    c = brentq(lambda c: 2 * c - 2 * h + k4 * (7 * c**3 - 3 * c), 0, 1)
    return c, c**2 - 1 - 2 * h * c + k4 * (avg001 * (1 - c**2)**2 + c**4)


shifts = []
for h, first_scale in ((0.5, 0.8), (0.95, 0.95)):
    _, mean_m, wave = relax_line([0, 0, h], k4, first_scale, noise=0.03)
    assert abs(mean_m[2] - anisotropic_cone(h)[0]) < 3e-4
    assert abs(wave - 1) < 1e-3
    shifts.append((h, mean_m[2] - h, 1 / wave - 1))
saturation_shift = 2 * k4
h_turn = brentq(lambda h: anisotropic_cone(h)[1] - (-1 + k4 * avg111), 1e-6, 0.5)
assert abs(h_turn / (0.5 * np.sqrt(k4)) - 1) < 0.03

# ---------- neglected: atomic discreteness ----------
step = Q * spacing


def chain_energy(angle, cone_angle):
    s, c = np.sin(cone_angle), np.cos(cone_angle)
    m1 = np.array([s, 0, c])
    m2 = np.array([s * np.cos(angle), s * np.sin(angle), c])
    return np.sum((m2 - m1)**2) - 2 * step * np.cross(m1, m2)[2]


chain_angles = [minimize_scalar(chain_energy, bounds=(0, 4 * step), args=(t,),
                                method="bounded", options={"xatol": 1e-11}).x
                for t in (0.6, 1.3)]
for angle in chain_angles:
    assert abs(angle / np.arctan(step) - 1) < 1e-5
lattice_shift = step / chain_angles[1] - 1

# ---------- neglected: thermal spin waves (quadratic, gapless, g = 2) ----------
mu_B = const.physical_constants["Bohr magneton"][0]
wave_stiffness = 4 * mu_B * A / Ms
integral = quad(lambda x: x**2 / np.expm1(x**2), 0, 8)[0] / (2 * np.pi**2)
assert abs(integral / (zeta(1.5) / (4 * np.pi)**1.5) - 1) < 1e-6
thermal_loss = 2 * mu_B / Ms * integral * (const.k * temperature / wave_stiffness)**1.5

# ---------- output ----------
print(f"exchange stiffness A = {A*1e12:.1f} pJ/m")
print(f"chiral constant D = {D*1e3:.2f} mJ/m^2")
print(f"saturation magnetization Ms = {Ms/1e3:.0f} kA/m")
print(f"wave number Q = {Q*1e-9:.5f} rad/nm")
print(f"pitch L = {pitch*1e9:.2f} nm")
print(f"energy scale K0 = {K0/1e3:.2f} kJ/m^3")
print(f"internal saturation field B_D = {B_D*1e3:.1f} mT")
print(f"the same as H_D = {B_D/const.mu_0/1e3:.1f} kA/m")
print(f"susceptibility M/H = {mu0_Ms/B_D:.3f} (dimensionless)")
for B, (mz, wave) in zip(fields, relaxed):
    c = min(B / B_D, 1.0)
    line = (f"B = {B*1e3:.0f} mT: M_z = {c*Ms/1e3:.1f} kA/m, m_z = {c:.4f}, "
            f"cone angle = {np.degrees(np.arccos(c)):.2f} deg; relaxed m_z = {mz:.4f}")
    print(line + (f", pitch = {pitch/wave*1e9:.2f} nm" if c < 1 else ", no pitch"))
print(f"mu0 Ms = {mu0_Ms*1e3:.1f} mT")
print(f"applied saturation field, sphere = {(B_D+mu0_Ms/3)*1e3:.1f} mT")
print(f"applied saturation field, plate with normal field = {(B_D+mu0_Ms)*1e3:.1f} mT")
print(f"rival test at B/B_D = {h_rival:.2f}: cone energy = {cone_rival:.4f} K0")
print(f"relaxed skyrmion lattice energy = {sky_energy:.4f} K0")
print(f"its shift from coarser grid = {sky_energy-sky_coarse:.1e} K0")
print(f"perpendicular field, B/B_D = {h_perp:.2f}: relaxed pitch/L = {1/wave_perp:.4f}")
print(f"perpendicular field, elliptic-integral pitch/L = {stretch_theory:.4f}")
print(f"cubic anisotropy assumed = {K_cubic/1e3:.1f} kJ/m^3, ratio to K0 = {k4:.4f}")
for h, dm, dp in shifts:
    print(f"anisotropy at B/B_D = {h:.2f}: change of m_z = {dm:+.4f}, "
          f"size of relative pitch change = {abs(dp):.4f}")
print(f"anisotropy: saturation field change = {100*saturation_shift:+.2f} %")
print(f"anisotropy: equal energy of field-aligned cone and rigid body-diagonal helix (axis still tilted here if free to turn) = {h_turn*B_D*1e3:.1f} mT")
print(f"atomic spacing assumed = {spacing*1e9:.2f} nm")
print(f"discreteness: pitch change = {100*lattice_shift:+.3f} %")
print(f"temperature assumed = {temperature:.0f} K")
print(f"thermal spin-wave loss of magnetization = {100*thermal_loss:.2f} %")
print("success")
```

Running it gives:

```
exchange stiffness A = 8.0 pJ/m
chiral constant D = 1.50 mJ/m^2
saturation magnetization Ms = 400 kA/m
wave number Q = 0.09375 rad/nm
pitch L = 67.02 nm
energy scale K0 = 70.31 kJ/m^3
internal saturation field B_D = 351.6 mT
the same as H_D = 279.8 kA/m
susceptibility M/H = 1.430 (dimensionless)
B = 100 mT: M_z = 113.8 kA/m, m_z = 0.2844, cone angle = 73.47 deg; relaxed m_z = 0.2844, pitch = 67.02 nm
B = 200 mT: M_z = 227.6 kA/m, m_z = 0.5689, cone angle = 55.33 deg; relaxed m_z = 0.5689, pitch = 67.02 nm
B = 300 mT: M_z = 341.3 kA/m, m_z = 0.8533, cone angle = 31.42 deg; relaxed m_z = 0.8533, pitch = 67.02 nm
B = 400 mT: M_z = 400.0 kA/m, m_z = 1.0000, cone angle = 0.00 deg; relaxed m_z = 1.0000, no pitch
mu0 Ms = 502.7 mT
applied saturation field, sphere = 519.1 mT
applied saturation field, plate with normal field = 854.2 mT
rival test at B/B_D = 0.50: cone energy = -1.2500 K0
relaxed skyrmion lattice energy = -1.2343 K0
its shift from coarser grid = -5.3e-10 K0
perpendicular field, B/B_D = 0.40: relaxed pitch/L = 1.1063
perpendicular field, elliptic-integral pitch/L = 1.1063
cubic anisotropy assumed = 1.0 kJ/m^3, ratio to K0 = 0.0142
anisotropy at B/B_D = 0.50: change of m_z = +0.0044, size of relative pitch change = 0.0000
anisotropy at B/B_D = 0.95: change of m_z = -0.0202, size of relative pitch change = 0.0000
anisotropy: saturation field change = +2.84 %
anisotropy: equal energy of field-aligned cone and rigid body-diagonal helix (axis still tilted here if free to turn) = 20.7 mT
atomic spacing assumed = 0.50 nm
discreteness: pitch change = +0.073 %
temperature assumed = 100 K
thermal spin-wave loss of magnetization = 0.69 %
success
```
